The photon's Landau–Peierls function, local detection and the position operator, part 2

This referee's comment tests the argument that a photon has a position wave function like an electron. Here ħ = c = 1, k = |k|, k̂ = k/|k|, ∂_i = ∂/∂k_i, and F(x) = ∫d³k (2π)^(−3) F̃(k) e^(ik·x).

A photon state |γ⟩ has amplitudes c_λ(k) on orthonormal polarization vectors e_λ(k) perpendicular to k, λ = ±1. Its Landau–Peierls (LP) function, ψ̃ = (2π)^(3/2) Σ e_λ c_λ, has norm 1 (claim 1, correct).

Claim 2, that a detector at x responds to |ψ(x)|², fails: ψ follows from 𝓔 = ⟨0|E|γ⟩ through the long-range kernel K₀(r) = C r^(−5/2) of k^(−1/2). Also 𝓑 = ⟨0|B|γ⟩ has 𝓑̃ = k̂×𝓔̃. For wave numbers within Δk ≪ k₀ of k₀, |ψ|² approximately follows |𝓔|², and, with directions also concentrated, the full energy density.

Claim 3, that multiplication by x (i∇ on ψ̃) is a position operator with commuting components forming a vector, fails: xψ is not transverse. Its projection X_Pi = P i∂_i, with P = 1 − k̂k̂ᵀ, is a vector, commutes with the helicity Λ = S·k̂ = ±1, and obeys

X_P = i∇ + k×S/k².  (7)

[X_Pi, X_Pj] = −iε_ijl k_lΛ/k³.  (8)

∫r²|ψ|² d³x = ⟨X_P²⟩ + ⟨k⁻²⟩.  (9)

Here (S_l)_jm = −iε_ljm and [(k×S)_iψ̃]_j = i k_jψ̃_i. Rotations are generated by J = L + S, L_i = −iε_iab k_a∂_b; e_i are Cartesian unit vectors, n_i = ∂_ik̂ = Pe_i/k.

Still to be examined: claim 4, that i∇ may act on the c_λ instead, and claim 5, that the electron has a Newton–Wigner position operator and nothing changes at zero mass.

The example has a = 1 μm, lengths in units of a, 𝓔 = N ∇×(ẑ g), g(r) = (1 − r²)⁴ for r < 1, g = 0 for r > 1, G = ∫g d³x, h = K₀ * g, and J_{11/2} a Bessel function:

g̃(k) = (π/5) ∫_{−1}^{1} (1 − z²)⁵ cos kz dz = 24π^(3/2) (2/k)^(11/2) J_{11/2}(k).  (4)

h = CG r^(−5/2)[1 + 15/(104r²) + …],  h′ = −(5/2)CG r^(−7/2)[1 + 27/(104r²) + …].  (5)

**No other operator does better**

The failure of one candidate leaves room for another. A position operator in the Newton–Wigner sense is a triple of Hermitian operators on the one-particle space with

(a) [X_i, k_j] = iδ_ij,  (b) [J_i, X_j] = iε_ijl X_l,  (c) [X_i, X_j] = 0.

Condition (a) says that a translation shifts X, (b) that a rotation turns it as a vector, and (c) that states can be localized in all three coordinates. I assume that X acts smoothly for k ≠ 0, so that commutators can be evaluated pointwise. One fact is used twice. An operator that commutes with every k_j has a kernel with (k_j − k′_j)M(k, k′) = 0, which forces M(k, k′) = M(k)δ³(k − k′); it is a matrix M(k) acting on the helicity states at each k, a 2×2 matrix for the photon.

Suppose (a), (b) and (c) hold. Define 𝓛_i = ε_iab X_ak_b and Σ = J − 𝓛. By (c) and (a), [𝓛_i, X_j] = ε_iab X_a(−iδ_bj) = iε_ija X_a, and [𝓛_i, k_j] = iε_ijb k_b. These equal the commutators of J_i with X_j and k_j, so Σ commutes with X and k, hence with 𝓛, and is a triple of Hermitian matrices at each k. 𝓛 is a vector:

[J_i, 𝓛_j] = iε_jab ε_iac X_ck_b + iε_jab ε_ibc X_ak_c = i(δ_ij X·k − X_jk_i) + i(X_ik_j − δ_ij X·k) = iε_ijl 𝓛_l.

With [J_i, J_j] = iε_ijl J_l this gives [Σ_i, Σ_j] = [J_i, Σ_j] = iε_ijl Σ_l. Reordering costs iε_iab δ_ab = 0, so 𝓛_i = ε_iab k_bX_a and k̂·𝓛 = 0; also k̂·L = 0. Therefore k̂·Σ = k̂·J = Λ. Take the third axis along k and set Σ_± = Σ₁ ± iΣ₂. The algebra gives [Λ, Σ_±] = ±Σ_± and [Σ₊, Σ₋] = 2Λ. Between helicity states the first relation reads (λ − λ′ ∓ 1)(Σ_±)_λλ′ = 0. For the photon λ − λ′ is 0 or ±2, so Σ_± = 0, and the second relation would give Λ = 0, which contradicts Λ = ±1. No such X exists.

The proof uses only the list of helicities present at each k. That list must be the set of eigenvalues of one component of an angular momentum. A single helicity passes only if it is 0, because 1×1 matrices commute. The pair ±½ passes, and so does the triple 1, 0, −1 of a massive spin-1 particle. The pair ±1 does not, and neither does helicity +1 alone.

It is useful to see what remains if (c) is dropped. Let X obey (a) and (b) and write X = X_P + A. Then A commutes with k, so it is a triple of Hermitian matrices A_j(k), and it is a vector. Multiply [J_i, A_j] = iε_ijl A_l from the left by k̂_i, which commutes with A_j:

[Λ, A_j] = iε_ijl k̂_iA_l.  (10)

With the third axis along k this reads [Λ, A₁] = iA₂, [Λ, A₂] = −iA₁, [Λ, A₃] = 0, so [Λ, A₁ ± iA₂] = ±(A₁ ± iA₂). The transverse components must change the helicity by one unit and vanish for the photon. A₃ is diagonal in helicity, so A = k̂(f + bΛ) with real functions f and b. The vector condition now reduces to [J_i, f + bΛ] = 0. Since [J_i, k̂_jJ_j] = iε_ijl(k̂_lJ_j + k̂_jJ_l) = 0, it requires L_if = L_ib = 0, so f and b depend on k = |k| alone. In the commutator of X, [A_i, A_j] = 0, and because X_P commutes with Λ the cross terms are i∂_i(k̂_jf) + i∂_i(k̂_jb)Λ minus the same with i and j exchanged. But ∂_i(k̂_jf) = f′k̂_ik̂_j + f(δ_ij − k̂_ik̂_j)/k is symmetric, and so is the term in b. Every operator with (a) and (b) has exactly the commutator (8).

The number of independent solutions of (10) at fixed k follows from this reading: one transverse solution for each ordered pair of helicities that differ by one unit, one radial solution for each helicity. As (transverse, radial) the counts are (0, 1) for helicity +1, (0, 2) for ±1, (2, 2) for ±½ and (4, 3) for 1, 0, −1, and the numerical null spaces of (10) have these dimensions.

The pair ±½ shows how the transverse freedom is used. On two-component spinors with S = σ/2 and J = L + S, the operator i∇ satisfies (a), (b) and (c). Its helicity-diagonal part is Σ_± P_± i∂_iP_± with P_± = (1 ± σ·k̂)/2. Here Σ P_±(∂_iP_±) = ¼[(1 + σ·k̂) − (1 − σ·k̂)]σ·n_i = (i/2)σ·(k̂×n_i), using σ·p σ·q = p·q + iσ·(p×q) and k̂·n_i = 0. Multiplying by i and using σ·(k̂×e_i) = −(k̂×σ)_i gives i∇ + k×S/k², the form (7) again. The step back to i∇ is A = −k×S/k². Since (k×σ)_i = σ·(e_i×k) and e_i×k is perpendicular to k, this A anticommutes with Λ: it flips the helicity by one unit, within the space. For the photon the same expression gave (k×S)_iψ̃ = i kψ̃_i, a longitudinal vector. It leads from helicity ±1 to helicity 0, the state that a massive vector particle has and the photon lacks. This is where claim 5 breaks: at zero mass the longitudinal state is not part of the space, so the massive operator has no limit that acts on photon states.

**Claim 4: differentiating the helicity amplitudes**

The amplitudes c_λ are defined only after a choice of e_λ(k) for every direction. In this section θ and φ are the polar angles of k. Take the frame θ̂, φ̂, write ψ̃ = ψ_θθ̂ + ψ_φφ̂, and define X_Hψ̃ = θ̂ i∇ψ_θ + φ̂ i∇ψ_φ, the Hawton operator for this frame. It is i∇ on two scalar functions, so (a) and (c) hold off the polar axis. The vectors e_± = (θ̂ ± iφ̂)/√2 are constant combinations of the frame, and i k̂×(θ̂ ± iφ̂) = iφ̂ ± θ̂ = ±(θ̂ ± iφ̂), so X_H is the operator of claim 4 for this choice of e_λ. Any other choice also gives (a) and (c) wherever its e_λ are smooth, and by the preceding section it cannot satisfy (b) there.

To compare it with X_P, use ∂_θθ̂ = −k̂, ∂_θφ̂ = 0, ∂_φθ̂ = cosθ φ̂ and ∂_φφ̂ = −sinθ k̂ − cosθ θ̂. After projection only the φ derivatives survive, and they enter ∂_i with the factor φ̂_i/(k sinθ):

X_Piψ̃ − X_Hiψ̃ = (cotθ φ̂_i/k) i(φ̂ψ_θ − θ̂ψ_φ) = (cotθ φ̂_i/k) Λψ̃,

because k̂×θ̂ = φ̂ and k̂×φ̂ = −θ̂. So

X_H = X_P − Λ cotθ φ̂/k.  (11)

The correction is transverse and diagonal in helicity, which (10) forbids. X_H therefore violates (b). It is a vector under rotations about the polar axis, which carry the frame into itself, and under the half-turns that reverse the axis, which carry θ̂ and φ̂ into their negatives; it is not a vector under a rotation that moves the axis line. A state that X_H calls localized at the origin is in general no longer so after a rotation about the origin, and two choices of axis give two different notions of position. The correction also diverges on the axis, where the frame is undefined.

The geometric content of (8) can be read from (11). On the amplitude c of e_λ, X_P = i∇ + λ cotθ φ̂/k. Carry a polarization round a circle of fixed θ by projecting it at each step, so that φ̂·X_Pψ̃ = 0. With arc length k sinθ dφ this is i dc/dφ + λ cosθ c = 0, and after one turn c has gained e^(2πiλ cosθ) = e^(−iλΩ), where Ω = 2π(1 − cosθ) is the solid angle of the cone and e^(−2πiλ) = 1 for integer λ. For a half-angle of 45°, Ω = 1.84030 sr, and a product of 4000 projectors acting on a helicity +1 vector returns the phase −1.84030 rad. The phase compares a vector with itself at the same k and does not depend on the frame. X_H is a legitimate operator when a direction is physically singled out, as for a beam whose wave vectors stay within a cone that avoids the polar axis. It is not a position operator in the sense of claim 3.

**Claim 5: what the electron has**

For the Dirac Hamiltonian H = α·k + βm, with E = √(k² + m²), let w₀ = α·k, so that w₀² = k², βw₀ = −w₀β and (βw₀)² = −k². The Foldy–Wouthuysen matrix is

U = (E + m + βw₀)/√(2E(E + m)),  U† = (E + m − βw₀)/√(2E(E + m)).

It is unitary because (E + m)² + k² = 2E(E + m). H anticommutes with βw₀, since βw₀w₀ + w₀βw₀ = 0 and βw₀β + ββw₀ = −w₀ + w₀ = 0, so HU† = UH and UHU† = U²H. Using (E + m)² − k² = 2m(E + m), U² = (m + βw₀)/E, and (m + βw₀)(w₀ + mβ) = mw₀ + m²β + βk² − mw₀ = βE². Hence UHU† = βE. The positive-energy projector becomes the constant (1 + β)/2, which commutes with i∇, and U is a rotational scalar. So X = U†i∇U acts within the positive-energy states and satisfies (a), (b) and (c), in agreement with the helicity list ±½. The electron does have a Newton–Wigner operator.

Its wave function is Uψ_D, and that too is nonlocal in the Dirac spinor ψ_D. The upper components are w ψ_upper + σ·k ψ_lower/√(2E(E + m)) with w = √((E + m)/2E). To measure the range of the map, apply w to the same function g, used here only as a probe of bounded support. The angular integral gives, since w and g̃ are even in k,

f(r) = (2π²r)⁻¹∫₀^∞ k w g̃ sin kr dk = (4π²ir)⁻¹∫_{−∞}^{∞} k w g̃ e^(ikr) dk.

In the upper half-plane cut along k = iκ, κ ≥ m, the principal root E has positive real part, so ½(1 + m/E) has too and w is analytic. Six partial integrations in (4) show that g̃ is bounded by a constant times |k|⁻⁶e^(Im k), so for r > 1 the contour can be pushed up until it runs down the left side of the cut and up the right side; the singularity (κ − m)^(−1/4) at the end is integrable. On the right side k² + m² = −q² + i0 with q = √(κ² − m²), so E = iq and w_R = √((1 − im/q)/2); on the left w is the complex conjugate. With k dk = −κ dκ the integral is −2i∫κ Im w_R g̃(iκ)e^(−κr)dκ, and

f(r) = −(2π²r)⁻¹∫_m^∞ κ Im w_R g̃(iκ) e^(−κr) dκ,  r > 1.

Im w_R is negative and g̃(iκ) = (π/5)∫(1 − z²)⁵cosh κz dz is positive, so rf(r) is a positive superposition of exponentials with κ ≥ m. For r > R > 1 this gives rf(r) ≤ Rf(R)e^(−m(r − R)), and in particular f(4a)/f(2a) ≤ ½e^(−2ma). For a model mass m = 3/a the bound is ½e⁻⁶ = 0.00124. The computed values are f(2a) = 4.88 × 10⁻⁵ and f(4a)/f(2a) = 7.08 × 10⁻⁴, below the bound because all the weight lies at κ > m. The photon profile over the same interval gives h(4a)/h(2a) = 0.172; the pure power law gives 2^(−5/2) = 0.177, and the ratio is lower because the positive correction 15/(104r²) in (5) is larger at 2a than at 4a. The second multiplier, σ·k/√(2E(E + m)), is analytic off the same cut, so its contour can be moved in the same way; it was not evaluated numerically.

For the electron 1/m is the reduced Compton length, 0.386 pm, and a = 1 μm corresponds to ma ≈ 2.6 × 10⁶. For k ≪ m, w → 1 and the second multiplier is σ·k/2m, so for slow electrons the Newton–Wigner function is the large component of ψ_D up to corrections of relative order k²/m². This is the regime in which a local electron wave function is a good notion. The photon has no slow regime of this kind, because there is no mass for k to be small against; it has only the narrow-band regime Δk ≪ k₀ described under claim 2.

The two defects are independent. At m = 0 the second multiplier is σ·k̂/√2, with the same non-analytic factor k̂ as in 𝓑̃ = k̂×𝓔̃, so a massless fermion with both helicities keeps a position operator whose relation to the field has unbounded range. A massless scalar keeps i∇ as well, and its wave function is obtained from the amplitude of the field momentum by the kernel K₀. The power-law nonlocality comes from the zero mass; the absence of X comes from the missing helicity 0.

**Recommendation**

Claims 2 to 4 should be withdrawn, and so should the second half of claim 5; its first half, that the electron has a Newton–Wigner operator, is correct. A revised version could present ψ as a normalized label of the one-photon state, present |ψ|² as an unsharp localization whose second moment carries the extra term of (9), state the condition Δk ≪ k₀ under which it follows the electric density |𝓔|² (and the further concentration in direction under which it follows the full energy density), and use 𝓔 and 𝓑 wherever a coupling to matter at a point is meant. If a position operator is wanted, the revision should say whether (b) or (c) is given up. The numerical check computes the numbers quoted here, apart from simple ratios and percentages formed from them; it checks the real-space kernels against Fourier quadrature, the cut integral against the Fourier integral, and the operator identities in exact arithmetic on explicit test fields at two momenta.

Computed values

```
free covariant corrections (transverse, radial):
  helicity +1: 0, 1
  helicities +-1: 0, 2
  helicities +-1/2: 2, 2
  helicities 1,0,-1: 4, 3
cone half-angle 45 deg: solid angle 1.84030 sr, holonomy phase -1.84030 rad
radius a = 1 um
hbar c / a = 0.197327 eV
kernel constant C = 0.0317468 
G = int g = 0.464212 a^3
N^2 = 1.00937 a^-2
<k> = 4.34214 1/a
mean photon energy = 0.856822 eV
int |E|^2 = 2.17107 1/a
int |B|^2 = 2.17107 1/a
energy fraction r>a, one photon = 0.00882731 
LP probability r<a = 0.99085 
LP probability r>a = 0.00914961 
LP probability r>2a = 0.000393064 
LP probability r>10a = 5.75915e-07 
tail coefficient of P(r>R) R^4 = 0.00573921 a^4
tail law at R=10a = 5.73921e-07 
h'(2a) = -0.00349054 a^-1/2
tail law for h'(2a) = -0.00325651 a^-1/2
|psi|^2 at 2a, equator = 2.45961e-05 a^-3
|B|^2 at 2a, equator = 4.12177e-05 a^-4
<r^2> of |psi|^2 = 0.311111 a^2
<X_P^2> = 0.222222 a^2
<1/k^2> = 0.0888889 a^2
photon h(4a)/h(2a) = 0.171758 
power law 2^(-5/2) = 0.176777 
model mass m = 3 1/a
massive f(2a) = 4.88031e-05 
massive f(4a)/f(2a) = 0.000707697 
bound exp(-2ma)/2 = 0.00123938 
electron hbar/(m c) = 0.386159 pm
```
